# Turning-Point Logic for a Jiles-Atherton Model of Ferroelectric Polarization: a numerical check

```python
"""Jiles-Atherton ferroelectric polarization with turning-point logic.

Result under test: with effective field x = E + ALPHA*P and
  P = (1-C)*p_irr + C*P_an(x),  P_an = PS*(coth(x/A) - A/x),
  dp_irr/dx = max(direction*(P_an - p_irr), 0)/K,
the slope dP/dE is positive on every path if ALPHA*dP/dx < 1.
Without the max (the gate) the slope can be negative after a reversal.
PS: saturation polarization; A: anhysteretic width; K: pinning field;
ALPHA: mean-field coupling; C: reversible fraction; E: applied field.
Fields are in kV/cm, polarizations in uC/cm2. A state is (x, p_irr).
"""
import math
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

PS, A, K, ALPHA, C, EMAX = 40.0, 3.0, 12.0, 0.12, 0.05, 30.0
NODES, WEIGHTS = np.polynomial.legendre.leggauss(16)


def langevin(z):
    z = np.asarray(z, dtype=float)
    small = np.abs(z) < 0.05
    safe = np.where(small, 1.0, z)
    series = z/3 - z**3/45 + 2*z**5/945 - z**7/4725
    return np.where(small, series, 1/np.tanh(safe) - 1/safe)


def langevin_slope(z):
    z = np.asarray(z, dtype=float)
    small = np.abs(z) < 0.05
    safe = np.where(small, 1.0, z)
    series = 1/3 - z**2/15 + 2*z**4/189 - z**6/675
    return np.where(small, series, 1/safe**2 - 1/np.sinh(safe)**2)


def inverse_langevin(p):
    if p == 0:
        return 0.0
    size = abs(p)
    root = brentq(lambda z: float(langevin(z)) - size,
                  0.0, 1/(1 - size) + 1, xtol=1e-13)
    return math.copysign(root, p)


def p_an(x):
    return PS*langevin(x/A)


def chi_an(x):
    return PS/A*langevin_slope(x/A)


def total_p(x, p_irr, c=C):
    return (1 - c)*p_irr + c*p_an(x)


def start_point(x0, p0, direction, gated):
    """Effective field at which irreversible motion starts."""
    if gated:
        release = A*inverse_langevin(p0/PS)
        if direction*(release - x0) > 0:
            return release
    return x0


def relax(x, start, p0, direction):
    """Exponential flow of p_irr from start to x, by quadrature.

    The panels are sized by A alone, so K must not be far below A:
    at K = A/10 the error is negligible, at K = A/100 it is large.
    """
    length = direction*(x - start)
    if length <= 0:
        return p0
    panels = math.ceil(length/(2*A))
    h = length/panels
    t = h*(NODES + 1)/2
    kernel = WEIGHTS*np.exp(-(h - t)/K)*h/(2*K)
    p = p0
    for i in range(panels):
        target = p_an(start + direction*(i*h + t))
        p = p*math.exp(-h/K) + float(kernel @ target)
    return p


def step(state, e_new, gated=True):
    """Move the applied field monotonically to e_new."""
    x0, p0 = state
    e_old = x0 - ALPHA*float(total_p(x0, p0))
    if abs(e_new - e_old) < 1e-11:
        return state
    direction = 1.0 if e_new > e_old else -1.0
    start = start_point(x0, p0, direction, gated)

    def residual(x):
        p_irr = relax(x, start, p0, direction)
        return x - ALPHA*float(total_p(x, p_irr)) - e_new

    x1 = brentq(residual, x0, e_new + direction*ALPHA*PS, xtol=1e-12)
    return x1, relax(x1, start, p0, direction)


def pol(state):
    return float(total_p(*state))


def settled_tip(gated):
    state = (0.0, 0.0)
    for _ in range(12):
        state = step(step(state, EMAX, gated), -EMAX, gated)
    return step(state, EMAX, gated)


def trace(state, fields, gated):
    states = [state]
    for e in fields[1:]:
        states.append(step(states[-1], e, gated))
    return np.array(states)


def ode_falling(tip, gated, fields):
    """Independent road: integrate dp_irr/dE and dP/dE directly."""
    def rhs(e, y):
        x = e + ALPHA*y[1]
        drive = -(float(p_an(x)) - y[0])/K
        if gated:
            drive = max(drive, 0.0)
        s = (1 - C)*drive + C*float(chi_an(x))
        return [drive/(1 - ALPHA*s), s/(1 - ALPHA*s)]

    def gap(e, y):
        return float(p_an(e + ALPHA*y[1])) - y[0]

    return solve_ivp(rhs, (EMAX, -EMAX), [tip[1], pol(tip)],
                     t_eval=fields, rtol=1e-10, atol=1e-11,
                     max_step=0.2, events=gap)


# Anhysteretic curve from the orientation average of dipoles
z_test = 1.7
top = quad(lambda u: u*math.exp(z_test*u), -1, 1)[0]
bottom = quad(lambda u: math.exp(z_test*u), -1, 1)[0]
assert abs(top/bottom - float(langevin(z_test))) < 1e-10

# Sufficient condition for a unique, rising response
q_bound = ALPHA*((1 - C)*2*PS/K + C*PS/(3*A))
assert q_bound < 1

down = np.linspace(EMAX, -EMAX, 601)
cycle = np.concatenate([down, down[::-1][1:]])
tips, loops, pols, work, slopes = {}, {}, {}, {}, {}
for gated in (True, False):
    tip = settled_tip(gated)
    states = trace(tip, cycle, gated)
    x, p_irr = states.T
    p = total_p(x, p_irr)
    tips[gated], loops[gated], pols[gated] = tip, states, p
    assert abs(p[-1] - p[0]) < 1e-7          # settled periodic loop
    # One large step must equal six hundred small ones
    assert abs(pol(step(tip, -EMAX, gated)) - p[600]) < 1e-7
    # Implicit update against the differential equation in E
    ode = ode_falling(tip, gated, down[::50])
    assert ode.success
    assert np.max(np.abs(ode.y[1] - p[:601:50])) < 1e-5
    assert np.max(np.abs(ode.y[0] - p_irr[:601:50])) < 1e-5
    if gated:
        ode_release = ode.t_events[0][0]
    # Loop work against the irreversible dissipation
    direct = np.sum((cycle[1:] + cycle[:-1])/2*np.diff(p))
    force = x - np.array([A*inverse_langevin(v/PS) for v in p_irr])
    dp = np.diff(p_irr)
    lost = (1 - C)*np.sum((force[1:] + force[:-1])/2*dp)
    assert abs(direct/lost - 1) < 1e-3
    # A grid interval containing force = 0 may show a tiny wrong sign
    assert np.min(force[1:]*dp) > -1e-3
    work[gated] = direct*1e-3                 # J/cm3
    # Slope just after reversal: finite difference against formula
    h = 1e-4
    numeric = (pol(tip) - pol(step(tip, EMAX - h, gated)))/h
    gap_tip = float(p_an(tip[0])) - tip[1]
    s = C*float(chi_an(tip[0]))
    if not gated:
        s -= (1 - C)*gap_tip/K
    slopes[gated] = s/(1 - ALPHA*s)
    assert abs(numeric/slopes[gated] - 1) < 1e-3

assert slopes[True] > 0 > slopes[False]
assert np.min(np.diff(pols[True])/np.diff(cycle)) > 0
tip = tips[True]
x_release = A*inverse_langevin(tip[1]/PS)
e_release = x_release - ALPHA*tip[1]
assert abs(e_release - ode_release) < 1e-4

# Critical reversible fraction for a negative ungated slope
xt, pt = tips[False]
gap_u = float(p_an(xt)) - pt
chi_u = float(chi_an(xt))
c_crit = (gap_u/K)/(gap_u/K + chi_u)
dx = 1e-3
p_next = relax(xt - dx, xt, pt, -1.0)
for factor, sign in ((0.98, -1), (1.02, 1)):
    c = factor*c_crit
    rise = float(total_p(xt, pt, c) - total_p(xt - dx, p_next, c))
    assert sign*rise > 0

# Random reversals, including nested minor loops
rng = np.random.default_rng(4)
turns = rng.uniform(-EMAX, EMAX, 30)
worst = {}
for gated in (True, False):
    state, e_old, lowest = tips[gated], EMAX, math.inf
    for turn in turns:
        for e in np.linspace(e_old, turn, 11)[1:]:
            new = step(state, e, gated)
            slope = (pol(new) - pol(state))*10/(turn - e_old)
            lowest, state = min(lowest, slope), new
        e_old = turn
    worst[gated] = lowest
assert worst[True] > 0 > worst[False]

# Fold threshold of the mean-field coupling on the rising branch
x, p_irr = loops[True][600:].T
p = pols[True][600:]
s_all = (1 - C)*np.maximum(p_an(x) - p_irr, 0)/K + C*chi_an(x)
alpha_fold = 1/np.max(s_all)
assert np.min(np.diff(x - 0.95*alpha_fold*p)) > 0
assert np.min(np.diff(x - 1.05*alpha_fold*p)) < 0

# Derived quantities of the example
low_tip = step(tip, -EMAX)
e_c = brentq(lambda e: pol(step(low_tip, e)), 0, EMAX)
rem = step(tip, 0.0)
p_r = pol(rem)
rem_slope = (pol(step(rem, 1e-3)) - p_r)/1e-3
to_eps = 1e-7/epsilon_0                      # uC/cm2 per kV/cm to eps_r
over = np.max(pols[False][:601]) - pols[False][0]
e_peak = down[np.argmax(pols[False][:601])]
gaps = {}
for gated in (True, False):
    first = step(step(tips[gated], -EMAX, gated), 15.0, gated)
    back = step(step(first, 5.0, gated), 15.0, gated)
    gaps[gated] = pol(back) - pol(first)
assert gaps[True] > 0.1                      # minor loop does not close

# Rough soft-PZT and circuit inputs for the neglected effects
freq, area, thick_cm, c_ref = 1.0, 1.0, 0.05, 10.0
eps_lin, heat_cap, sigma, e_break = 500.0, 3.0, 1e-12, 100.0
f_power, t_coeff, t_span = 0.05, 0.003, 50.0
ramp = 4*EMAX*freq
p_lin = epsilon_0*eps_lin*EMAX*1e5*100       # C/m2 to uC/cm2
leak = sigma*(EMAX*1e3/2)*(0.5/freq)*1e6     # uC/cm2
v_drive = EMAX*1e3*thick_cm
v_ref = pol(tip)*area/c_ref

print(f"P_s = {PS:.1f} uC/cm2; a = {A:.1f} kV/cm; k = {K:.1f} kV/cm")
print(f"alpha = {ALPHA:.3f} kV/cm per uC/cm2; c = {C:.3f}")
print(f"drive amplitude = {EMAX:.1f} kV/cm")
print(f"sufficient bound q = {q_bound:.4f} (must be < 1)")
print(f"fold threshold alpha (fixed x path) = {alpha_fold:.4f} kV/cm per uC/cm2")
print("Settled tip, gated then ungated:")
for g in (True, False):
    xt, pt = tips[g]
    print(f"  x = {xt:.4f} kV/cm; P_irr = {pt:.4f} uC/cm2")
    print(f"  P_an = {float(p_an(xt)):.4f}; P = {pol(tips[g]):.4f} uC/cm2")
    print(f"  chi_an = {float(chi_an(xt)):.5f} uC/cm2 per kV/cm")
    print(f"  dP/dE after reversal = {slopes[g]:.5f} same unit")
    print(f"  current after reversal = {-slopes[g]*ramp*area:.3f} uA")
    print(f"  loop loss = {work[g]:.4f} J/cm3")
print(f"critical c at ungated tip = {c_crit:.4f}")
print(f"gate release: x = {x_release:.4f}, E = {e_release:.4f} kV/cm")
print(f"release E from ODE = {ode_release:.4f} kV/cm")
print(f"ungated overshoot = {over:.4f} uC/cm2 at E = {e_peak:.1f} kV/cm")
print("Falling branch: E (kV/cm), P gated, P ungated (uC/cm2)")
for e in (30, 29, 25, 20, 10, 0, -10, -20, -30):
    i = int(np.argmin(np.abs(down - e)))
    print(f"  {e:4d}  {pols[True][i]:9.4f}  {pols[False][i]:9.4f}")
print(f"gated remanence = {p_r:.3f} uC/cm2; E_c = {e_c:.3f} kV/cm")
print(f"reversible eps_r at remanence = {rem_slope*to_eps:.0f}")
print(f"lowest slope, random path, gated = {worst[True]:.5f}")
print(f"lowest slope, random path, ungated = {worst[False]:.5f}")
print("  (both in uC/cm2 per kV/cm)")
print(f"minor-loop gap 15-5-15 kV/cm, gated = {gaps[True]:.3f} uC/cm2")
print(f"same gap, ungated = {gaps[False]:.3f} uC/cm2")
print(f"f = {freq:.1f} Hz; area = {area:.1f} cm2; d = {thick_cm*10:.1f} mm")
print(f"drive = {v_drive:.0f} V; ramp = {ramp:.0f} kV/cm/s")
print(f"reference {c_ref:.0f} uF: {v_ref:.2f} V, {100*v_ref/v_drive:.2f} %")
print(f"missing linear P (rough eps_r {eps_lin:.0f}) = {p_lin:.2f} uC/cm2")
print(f"heating (rough {heat_cap:.0f} J/cm3/K) = "
      f"{work[True]/heat_cap:.3f} K/cycle")
print(f"E_c per decade of f (rough power {f_power}) = "
      f"+{100*(10**f_power - 1):.1f} %")
print(f"E_c for +{t_span:.0f} K (rough {100*t_coeff:.1f} %/K) = "
      f"-{100*t_coeff*t_span:.0f} %")
print(f"leakage/half cycle (rough {sigma:.0e} S/cm) = {leak:.4f} uC/cm2")
print(f"drive/breakdown (rough {e_break:.0f} kV/cm) = {EMAX/e_break:.2f}")
print("OK")
```

Output:

```
P_s = 40.0 uC/cm2; a = 3.0 kV/cm; k = 12.0 kV/cm
alpha = 0.120 kV/cm per uC/cm2; c = 0.050
drive amplitude = 30.0 kV/cm
sufficient bound q = 0.7867 (must be < 1)
fold threshold alpha (fixed x path) = 0.4038 kV/cm per uC/cm2
Settled tip, gated then ungated:
  x = 33.6647 kV/cm; P_irr = 30.2288 uC/cm2
  P_an = 36.4354; P = 30.5391 uC/cm2
  chi_an = 0.10588 uC/cm2 per kV/cm
  dP/dE after reversal = 0.00530 same unit
  current after reversal = -0.636 uA
  loop loss = 1.2113 J/cm3
  x = 33.6575 kV/cm; P_irr = 30.1661 uC/cm2
  P_an = 36.4347; P = 30.4795 uC/cm2
  chi_an = 0.10593 uC/cm2 per kV/cm
  dP/dE after reversal = -0.46365 same unit
  current after reversal = 55.638 uA
  loop loss = 1.3756 J/cm3
critical c at ungated tip = 0.8314
gate release: x = 12.2526, E = 8.6251 kV/cm
release E from ODE = 8.6251 kV/cm
ungated overshoot = 3.1351 uC/cm2 at E = 15.3 kV/cm
Falling branch: E (kV/cm), P gated, P ungated (uC/cm2)
    30    30.5391    30.4795
    29    30.5337    30.9225
    25    30.5080    32.3132
    20    30.4637    33.3159
    10    30.2777    33.1687
     0    25.4822    26.9036
   -10    -3.6558    -3.1315
   -20   -22.5340   -22.3744
   -30   -30.5391   -30.4795
gated remanence = 25.482 uC/cm2; E_c = 8.783 kV/cm
reversible eps_r at remanence = 2109
lowest slope, random path, gated = 0.00535
lowest slope, random path, ungated = -1.61643
  (both in uC/cm2 per kV/cm)
minor-loop gap 15-5-15 kV/cm, gated = 9.284 uC/cm2
same gap, ungated = 12.638 uC/cm2
f = 1.0 Hz; area = 1.0 cm2; d = 0.5 mm
drive = 1500 V; ramp = 120 kV/cm/s
reference 10 uF: 3.05 V, 0.20 %
missing linear P (rough eps_r 500) = 1.33 uC/cm2
heating (rough 3 J/cm3/K) = 0.404 K/cycle
E_c per decade of f (rough power 0.05) = +12.2 %
E_c for +50 K (rough 0.3 %/K) = -15 %
leakage/half cycle (rough 1e-12 S/cm) = 0.0075 uC/cm2
drive/breakdown (rough 100 kV/cm) = 0.30
OK
```
